**Lecturer:** Take a model germanium nMOSFET at 77 K with channel length $L=$ 20 µm, an assumed constant electron mobility $\mu=$ 1000 cm²/(V s) and an assumed body-effect coefficient $m=$ 1.2. The source is grounded, the overdrive $V_{GT}=V_{GS}-V_T$ is 0.6 V, and $V_{DS}=$ 0.2 V. For strong inversion, assume drift alone and a sheet charge of magnitude $q=C_{ox}(V_{GT}-mV)$, where the channel potential $V$ runs from 0 at the source to $V_{DS}$ at the drain. What does doubling $V_{GT}$ do to the transit time $\tau$?

**Student:** The current more than doubles, so $\tau$ at least halves.

**Lecturer:** The charge grows too. Since $I_D=Wqv$ for channel width $W$ and carrier speed $v$,
$$\tau=\int_0^L\frac{dx}{v}=\frac{|Q_I|}{I_D}.$$
With $v=\mu E$ and $\int_0^L E\,dx=V_{DS}$, the Cauchy–Schwarz inequality gives $\tau\ge L^2/(\mu V_{DS})$, with equality for a uniform field. Constant current makes $E\propto1/q$, and the drain-to-source charge ratio is $\eta=1-mV_{DS}/V_{GT}$. More overdrive moves $\eta$ towards 1 and flattens the field, so $\tau$ falls towards a floor independent of $V_{GT}$.

**Student:** That's a sign. What about the size?

**Lecturer:** Integrate, using $dx=\mu Wq\,dV/I_D$:
$$I_D=\frac{\mu WC_{ox}V_{GT}^2}{2mL}(1-\eta^2),\qquad |Q_I|=\frac{2}{3}WLC_{ox}V_{GT}\frac{1-\eta^3}{1-\eta^2}.$$
Dividing,
$$\tau=\frac{4mL^2}{3\mu V_{GT}}\,\frac{1+\eta+\eta^2}{(1+\eta)^2(1-\eta)}=\frac{L^2}{\mu V_{DS}}F,\qquad F=\frac43\left[1-\frac{\eta}{(1+\eta)^2}\right].$$
$F$ falls from $4/3$ at $\eta=0$ to 1 as $\eta\to1$. Doubling the overdrive raises $\eta$ from 0.600 to 0.800, and $\tau$ drops from 20.4 to 20.1 ns, by 1.6 percent.

**Student:** So the gate hardly matters, even in saturation?

**Lecturer:** There it does. Hold $V_{DS}$ at 1.2 V, above $V_{GT}/m$ before and after the change, and keep the pinch-off point at $L$. The channel then drops $V_{GT}/m$, so $\eta=0$ and
$$\tau=\frac{4mL^2}{3\mu V_{GT}}.$$
Doubling the overdrive doubles that drop and halves $\tau$, from 10.7 to 5.33 ns.

**Student:** Back at 0.2 V, then, doubling $V_{DS}$ must also halve $\tau$.

**Lecturer:** The floor halves, but $\eta$ falls and $F$ rises, by at most a factor $4/3$. The new $\tau$ therefore lies between one half and two thirds of the old. The formula gives 11.5 ns, a ratio of 0.562.

**Student:** Halve $L$ instead, at the original voltages. Half the path, half the time?

**Lecturer:** The field at corresponding points doubles as well, so $\tau$ falls to a quarter: 5.10 ns.

**Student:** Now warm the original device to 154 K. Diffusion speeds up, so $\tau$ must fall.

**Lecturer:** Not in this drift model. With $\mu$, $m$ and $V_{GT}$ held fixed, its $\tau$ contains no temperature. Your argument fits saturated weak inversion. There, assume diffusion alone, nondegenerate carriers and zero charge at the drain end. Constant current makes $q$ fall linearly from its source value $q_0$, so $|Q_I|=WLq_0/2$ and $I_D=WDq_0/L$. The Einstein relation $D=\mu\phi_t$, with $\phi_t=k_BT/e$ and $e$ the elementary charge, gives
$$\tau=\frac{L^2}{2\mu\phi_t}.$$
Doubling $T$ at fixed $\mu$ halves this time, from 301 to 151 ns.